# The Dember Voltage of a Nonuniformly Lit Semiconductor Slab at Open Circuit: a numerical check

```python
"""Dember voltage of a nonuniformly lit semiconductor slab at open circuit.

Result under test (lit end x=0, far end x=L):
    phi(0)-phi(L) = (kT/e) * beta * ln(sigma(0)/sigma(L)),
    beta = (mu_n-mu_p)/(mu_n+mu_p), sigma = e*(mu_n*n + mu_p*p).
phi: electrostatic potential; n, p: electron and hole densities;
mu_n, mu_p: mobilities; sigma: conductivity; T: temperature.
The reference side solves Poisson's equation and both continuity equations
without assuming neutrality. Lengths are in cm, densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson

T = 300.0
charge = const.e
VT = const.k * T / charge
eps = 11.7 * const.epsilon_0 / 100.0       # F/cm, silicon-like
ni = 1.0e10                                # rough silicon value


def solve_slab(length, doping, mu_n, mu_p, generation, recombination, guess):
    """Zero total current, blocking surfaces, zero field at both surfaces.

    doping is positive for donors and negative for acceptors.
    Scaled unknowns: excess holes, net charge, field, particle flux, potential.
    """
    N = abs(doping)
    major = 0.5 * (N + np.sqrt(N**2 + 4 * ni**2))
    minor = ni**2 / major
    n_eq, p_eq = (major, minor) if doping > 0 else (minor, major)
    mobility_ratio = mu_n / mu_p
    Dp = VT * mu_p
    poisson_factor = charge * N * length**2 / (eps * VT)
    rate_factor = length**2 / (Dp * N)

    def rhs(s, y):
        excess, net, field, flux, phi = y
        p = p_eq / N + excess
        n = n_eq / N + excess - net
        dp = p * field - flux
        dn = -n * field - flux / mobility_ratio
        source = generation(s * length) - recombination(n * N, p * N)
        return np.vstack((dp, dp - dn, poisson_factor * net,
                          rate_factor * source, -field))

    def boundary(a, b):
        return np.array([a[2], b[2], a[3], b[3], a[4]])

    mesh = np.linspace(0, 1, 1201)
    start = np.zeros((5, mesh.size))
    start[0] = guess(mesh * length) / N
    sol = solve_bvp(rhs, boundary, mesh, start, tol=1e-5, max_nodes=20000)
    assert sol.success, sol.message
    s = np.linspace(0, 1, 4001)
    excess, net, field, flux, phi = sol.sol(s)
    n = n_eq + N * (excess - net)
    p = p_eq + N * excess
    assert n.min() > 0 and p.min() > 0
    return dict(x=s * length, n=n, p=p, net=N * net,
                field=field * VT / length, flux=flux * Dp * N / length,
                sigma=charge * (mu_n * n + mu_p * p),
                voltage=VT * (phi[0] - phi[-1]))


def dember_formula(result, mu_n, mu_p):
    beta = (mu_n - mu_p) / (mu_n + mu_p)
    return VT * beta * np.log(result["sigma"][0] / result["sigma"][-1])


def srh(lifetime):
    return lambda n, p: (n * p - ni**2) / (lifetime * (n + p + 2 * ni))


# Worked example: lightly doped n-type silicon regime
L, N_d, mu_n, mu_p = 0.05, 1.0e14, 1400.0, 450.0
tau, photon_flux, absorption = 1.0e-5, 1.0e18, 1.0e3


def beer_light(x):
    return photon_flux * absorption * np.exp(-absorption * x)


def decaying_guess(x):
    return 1.0e15 * np.exp(-x / 0.02)


main = solve_slab(L, N_d, mu_n, mu_p, beer_light, srh(tau), decaying_guess)
V_formula = dember_formula(main, mu_n, mu_p)
beta = (mu_n - mu_p) / (mu_n + mu_p)
assert main["voltage"] > 0
assert abs(main["voltage"] / V_formula - 1) < 2e-3

# Local field: solved Poisson field against slope of the log conductivity
local = -VT * beta * np.gradient(np.log(main["sigma"]), main["x"])
peak_field = np.max(np.abs(main["field"]))
local_error = np.max(np.abs(local - main["field"])[2:-2]) / peak_field
assert local_error < 1e-2

# Contact readings from quasi-Fermi levels, checked by integrating the fluxes
V_electron = main["voltage"] - VT * np.log(main["n"][0] / main["n"][-1])
V_hole = main["voltage"] + VT * np.log(main["p"][0] / main["p"][-1])
drop_n = -simpson(main["flux"] / (mu_n * main["n"]), x=main["x"])
drop_p = simpson(main["flux"] / (mu_p * main["p"]), x=main["x"])
assert abs(V_electron - drop_n) < 2e-5
assert abs(V_hole - drop_p) < 2e-5
assert V_electron < 0 < V_hole

# Different doping, light profile and recombination; holes faster
spot = solve_slab(L, -1.0e14, 450.0, 1400.0,
                  lambda x: 2.0e20 * np.exp(-((x - 0.015) / 0.005)**2),
                  lambda n, p: 1.0e-10 * (n * p - ni**2),
                  lambda x: 5.0e14 + 0 * x)
V_spot = dember_formula(spot, 450.0, 1400.0)
assert spot["sigma"][0] > 1.1 * spot["sigma"][-1]
assert spot["sigma"].max() > 1.02 * spot["sigma"][0]
assert spot["voltage"] < 0
assert abs(spot["voltage"] / V_spot - 1) < 5e-3

# Equal mobilities: a large conductivity ratio but no voltage
equal = solve_slab(L, N_d, 900.0, 900.0, beer_light, srh(tau), decaying_guess)
equal_ratio = equal["sigma"][0] / equal["sigma"][-1]
assert equal_ratio > 2 and abs(equal["voltage"]) < 1e-6

# Thin slab comparable with its Debye length: neutrality must fail
thin_L, thin_N = 5.0e-4, 1.0e12
thin = solve_slab(thin_L, thin_N, mu_n, mu_p,
                  lambda x: 5.0e16 * 1.0e4 * np.exp(-1.0e4 * x),
                  srh(1.0e-8), lambda x: 1.0e12 + 0 * x)
V_thin = dember_formula(thin, mu_n, mu_p)
assert thin["voltage"] / V_thin < 0.8


def debye(density):
    return np.sqrt(eps * VT / (charge * density))


# Rough sizes of neglected effects
space_charge = np.max(np.abs(main["net"]) / (main["n"] + main["p"]))
Nc = 2 * (2 * np.pi * 1.08 * const.m_e * const.k * T / const.h**2)**1.5 / 1e6
degeneracy = main["n"].max() / (2**1.5 * Nc)
# Brooks-Herring estimate: holes treated as charged scatterers.
# mu_n/mu_eh compares separately averaged mobilities; it is not the fractional
# drop in mu_n, which is roughly 2% when lattice and hole scattering are
# averaged together over energy.
mass = 0.15 * const.m_e
eps_si, kT = eps * 100, const.k * T
holes_si = main["p"].max() * 1e6
screen_si = (main["n"][0] + main["p"][0]) * 1e6
bh = 24 * mass * eps_si * kT**2 / (charge**2 * const.hbar**2 * screen_si)
bh_log = np.log(1 + bh) - bh / (1 + bh)
mu_eh = (128 * np.sqrt(2 * np.pi) * eps_si**2 * kT**1.5
         / (np.sqrt(mass) * holes_si * charge**3 * bh_log)) * 1e4
photon_energy, heat_conductivity, seebeck = 1.55, 1.5, 1.5e-3
power = photon_flux * photon_energy * charge
delta_T = power * L / heat_conductivity
doping_step = VT * np.log(1.01)

print(f"Temperature: {T:.0f} K; thermal voltage: {VT*1e3:.3f} mV")
print(f"Thickness: {L*1e4:.0f} um; donor density: {N_d:.1e} cm^-3")
print(f"Electron mobility: {mu_n:.0f} cm2/Vs; hole: {mu_p:.0f} cm2/Vs")
print(f"SRH lifetime parameters: {tau*1e6:.0f} us")
print(f"Intrinsic density (rough): {ni:.1e} cm^-3")
print(f"Absorbed photon flux: {photon_flux:.1e} cm^-2 s^-1")
print(f"Absorption length: {1e4/absorption:.0f} um")
print(f"Dark Debye length: {debye(N_d)*1e4:.3f} um")
print(f"Mobility factor beta: {beta:.5f}")
print(f"Lit end n: {main['n'][0]:.4e} cm^-3")
print(f"Lit end p: {main['p'][0]:.4e} cm^-3")
print(f"Far end n: {main['n'][-1]:.4e} cm^-3")
print(f"Far end p: {main['p'][-1]:.4e} cm^-3")
print(f"Lit end conductivity: {main['sigma'][0]:.5f} S/cm")
print(f"Far end conductivity: {main['sigma'][-1]:.5f} S/cm")
ratio = main["sigma"][0] / main["sigma"][-1]
print(f"Conductivity ratio: {ratio:.4f}; logarithm: {np.log(ratio):.4f}")
print(f"Dember voltage, formula: {V_formula*1e3:.3f} mV")
print(f"Dember voltage, formula: {V_formula:.6f} V")
print(f"Dember voltage, full solution: {main['voltage']*1e3:.3f} mV")
print(f"Peak field: {peak_field:.3f} V/cm")
print(f"Largest local-field error / peak field: {local_error:.1e}")
peak_current = charge * main["flux"].max()
print(f"Peak hole current density: {peak_current*1e3:.2f} mA/cm2")
print(f"Electron-selective contacts read: {V_electron*1e3:.3f} mV")
print(f"Hole-selective contacts read: {V_hole*1e3:.3f} mV")
spot_ratio = spot["sigma"][0] / spot["sigma"][-1]
print(f"Interior-spot case, end conductivity ratio: {spot_ratio:.4f}")
print(f"Interior-spot case, full: {spot['voltage']*1e3:.3f} mV")
print(f"Interior-spot case, formula: {V_spot*1e3:.3f} mV")
print(f"Equal-mobility case, conductivity ratio: {equal_ratio:.3f}")
print(f"Equal-mobility voltage below 0.001 mV: {abs(equal['voltage'])<1e-6}")
print(f"Thin case, thickness: {thin_L*1e4:.1f} um")
print(f"Thin case, dark Debye length: {debye(thin_N)*1e4:.2f} um")
print(f"Thin case, full: {thin['voltage']*1e3:.3f} mV")
print(f"Thin case, formula: {V_thin*1e3:.3f} mV")
print(f"Largest net charge / carrier density: {space_charge:.1e}")
print(f"Einstein-relation degeneracy correction: {degeneracy:.1e}")
print(f"Electron-hole scattering, mu_n/mu_eh (rough): {mu_n/mu_eh:.1e}")
print(f"Peak drift speed / 1e7 cm/s: {mu_n*peak_field/1e7:.1e}")
print(f"Peak field / 3e5 V/cm breakdown scale: {peak_field/3e5:.1e}")
print(f"Absorbed optical power: {power:.3f} W/cm2")
print(f"Temperature difference, upper estimate: {delta_T*1e3:.2f} mK")
print(f"Thermoelectric voltage, rough: {seebeck*delta_T*1e3:.4f} mV")
print(f"Dark potential from 1% doping step: {doping_step*1e3:.3f} mV")
print("all good")
```

Printed output:

```
Temperature: 300 K; thermal voltage: 25.852 mV
Thickness: 500 um; donor density: 1.0e+14 cm^-3
Electron mobility: 1400 cm2/Vs; hole: 450 cm2/Vs
SRH lifetime parameters: 10 us
Intrinsic density (rough): 1.0e+10 cm^-3
Absorbed photon flux: 1.0e+18 cm^-2 s^-1
Absorption length: 10 um
Dark Debye length: 0.409 um
Mobility factor beta: 0.51351
Lit end n: 1.0967e+15 cm^-3
Lit end p: 9.9674e+14 cm^-3
Far end n: 2.0087e+14 cm^-3
Far end p: 1.0087e+14 cm^-3
Lit end conductivity: 0.31787 S/cm
Far end conductivity: 0.05233 S/cm
Conductivity ratio: 6.0745; logarithm: 1.8041
Dember voltage, formula: 23.950 mV
Dember voltage, formula: 0.023950 V
Dember voltage, full solution: 23.950 mV
Peak field: 0.671 V/cm
Largest local-field error / peak field: 3.2e-05
Peak hole current density: 128.19 mA/cm2
Electron-selective contacts read: -19.932 mV
Hole-selective contacts read: 83.168 mV
Interior-spot case, end conductivity ratio: 1.8998
Interior-spot case, full: -8.520 mV
Interior-spot case, formula: -8.520 mV
Equal-mobility case, conductivity ratio: 4.685
Equal-mobility voltage below 0.001 mV: True
Thin case, thickness: 5.0 um
Thin case, dark Debye length: 4.09 um
Thin case, full: 0.941 mV
Thin case, formula: 1.947 mV
Largest net charge / carrier density: 2.1e-06
Einstein-relation degeneracy correction: 1.4e-05
Electron-hole scattering, mu_n/mu_eh (rough): 1.9e-03
Peak drift speed / 1e7 cm/s: 9.4e-05
Peak field / 3e5 V/cm breakdown scale: 2.2e-06
Absorbed optical power: 0.248 W/cm2
Temperature difference, upper estimate: 8.28 mK
Thermoelectric voltage, rough: 0.0124 mV
Dark potential from 1% doping step: 0.257 mV
all good
```
